# Peaked Silicon Etch Rate in HF–Nitric Acid Mixtures under Diffusion Control: verification in Python

```python
"""
Silicon etching in mixed HF and nitric acid under transport control.
Result under test: the dissolution flux is R(x) = min(a*x, b*(1-x)), with
its peak at x = b/(a+b) and height a*b/(a+b).
x: volume fraction of HF stock; a, b: limiting diffusive fluxes of HF and
HNO3 for the pure stocks, each divided by the molecules used per Si atom.
With a finite surface rate constant k (rate = k*c_HF*c_HNO3) the peak is
rounded; Lambda = K*(a+b)/4 measures how fast the surface reaction is,
where K = k*nu_F*nu_O/(m_F*m_O) and m = D/delta.
All internal quantities are in SI units.
"""
import numpy as np
import sympy as sp
from scipy import constants
from scipy.integrate import solve_ivp
from scipy.optimize import brentq, minimize_scalar


def reactants_per_silicon(oxygen_in_product):
    """HF and HNO3 used per Si when nitrogen ends as NO or NO2."""
    # columns: Si, HNO3, HF, H2SiF6, NOn, H2O; rows: Si, H, N, O, F
    balance = sp.Matrix([
        [1, 0, 0, -1, 0, 0],
        [0, 1, 1, -2, 0, -2],
        [0, 1, 0, 0, -1, 0],
        [0, 3, 0, 0, -oxygen_in_product, -1],
        [0, 0, 1, -6, 0, 0]])
    solutions = balance.nullspace()
    assert len(solutions) == 1
    s = solutions[0] / solutions[0][0]
    assert all(value > 0 for value in s)
    return s[2], s[1]


nu_F_exact, nu_O_exact = reactants_per_silicon(1)
assert (nu_F_exact, nu_O_exact) == (6, sp.Rational(4, 3))
nu_F, nu_O = float(nu_F_exact), float(nu_O_exact)
nu_F_no2, nu_O_no2 = [float(v) for v in reactants_per_silicon(2)]
assert (nu_F_no2, nu_O_no2) == (6.0, 4.0)

# Model parameters of the liquid
C_F, C_O = 30.0e3, 15.0e3          # stock concentrations, mol/m^3
D_F, D_O = 2.0e-9, 1.6e-9          # diffusivities, m^2/s
delta = 20.0e-6                    # film thickness, m
density = 1200.0                   # liquid density, kg/m^3
mass_si = 28.085e-3                # molar mass of silicon, kg/mol

# Diamond cubic silicon has eight atoms per cubic cell
lattice = constants.value("lattice parameter of silicon")
V_si = constants.N_A * lattice**3 / 8
assert abs(V_si / constants.value("molar volume of silicon") - 1) < 1e-6
to_um_min = V_si * 1e6 * 60        # mol/(m^2 s) to um/min

m_F, m_O = D_F / delta, D_O / delta
a = m_F * C_F / nu_F
b = m_O * C_O / nu_O
x_peak = b / (a + b)
R_peak = a * b / (a + b)


def weighted_fluxes(x):
    return m_F * C_F * x / nu_F, m_O * C_O * (1 - x) / nu_O


def tent(x):
    return min(weighted_fluxes(x))


def surface_constant(Lambda):
    K = 4 * Lambda / (a + b)
    return K, K * m_F * m_O / (nu_F * nu_O)


def quadratic_rate(x, K):
    W_F, W_O = weighted_fluxes(x)
    s = W_F + W_O + 1 / K
    return 2 * W_F * W_O / (s + np.sqrt(s * s - 4 * W_F * W_O))


def film_steady_state(x, k, n=20):
    """Integrate diffusion and surface reaction in time to steady state."""
    h = delta / n
    bulk = np.array([x * C_F, (1 - x) * C_O])
    D = np.array([D_F, D_O])
    nu = np.array([nu_F, nu_O])

    def inward_flux(c):
        return D[:, None] * np.diff(np.column_stack([c, bulk]), axis=1) / h

    def rhs(t, y):
        c = y.reshape(2, n)
        flux = inward_flux(c)
        change = np.empty_like(c)
        change[:, 1:] = np.diff(flux, axis=1) / h
        change[:, 0] = (flux[:, 0] - nu * k * c[0, 0] * c[1, 0]) / (h / 2)
        return change.ravel()

    run = solve_ivp(rhs, (0, 4.0), np.repeat(bulk, n), method="BDF",
                    rtol=1e-8, atol=1e-5)
    assert run.success
    c = run.y[:, -1].reshape(2, n)
    return inward_flux(c)[:, -1] / nu, c[:, 0]


# Time-dependent film against the steady formulas and the minimum rule
largest_film_error = 0.0
for Lambda in (1.0, 1e5):
    K, k = surface_constant(Lambda)
    for x in (0.3, x_peak, 0.8):
        rates, surface = film_steady_state(x, k)
        R = quadratic_rate(x, K)
        error = np.max(np.abs(rates / R - 1))
        largest_film_error = max(largest_film_error, error)
        assert error < 1e-5
        W = np.array(weighted_fluxes(x))
        expected = np.array([nu_F, nu_O]) * (W - R)
        expected = expected / np.array([m_F, m_O])
        assert np.max(np.abs(surface - expected)) < 1e-2
        gap = tent(x) - rates
        assert np.all(gap > -1e-6)
        assert np.all(gap < np.sqrt(tent(x) / K) + 1e-6)
        if Lambda > 1e4:
            assert np.max(np.abs(rates / tent(x) - 1)) < 0.01


def rate_by_root(x, k):
    """Rate from the surface law and the two diffusion balances."""
    W_F, W_O = weighted_fluxes(x)

    def mismatch(R):
        c_F = nu_F * (W_F - R) / m_F
        c_O = nu_O * (W_O - R) / m_O
        return k * c_F * c_O - R
    return brentq(mismatch, 0, min(W_F, W_O), xtol=1e-15, rtol=1e-14)


# Numerical peak against its closed form, slow to fast surface reaction
rounded_peaks = []
for Lambda in (0.01, 1.0, 100.0, 1e4, 1e8):
    K, k = surface_constant(Lambda)
    found = minimize_scalar(lambda x: -rate_by_root(x, k),
                            bounds=(0.01, 0.99), method="bounded",
                            options={"xatol": 1e-9, "maxiter": 300})
    assert found.success
    p = 1 / (2 * Lambda)
    y = 1 / (1 + p + np.sqrt(2 * p + p * p))
    x_m = 0.5 + (x_peak - 0.5) * y
    assert abs(found.x - x_m) < 1e-5
    assert abs(-found.fun / (R_peak * y) - 1) < 1e-6
    rounded_peaks.append((Lambda, found.x, -found.fun / R_peak))
assert abs(rounded_peaks[-1][1] - x_peak) < 1e-4
assert abs(rounded_peaks[-1][2] - 1) < 2e-4
# The height deficit approaches Lambda**(-1/2)
assert abs((1 - rounded_peaks[-1][2]) * 1e4 - 1) < 1e-3

# Outward flow caused by dissolved silicon, assuming that all products,
# NO included, stay in solution; NO leaving as gas at the surface would
# reverse this flow
beta = mass_si / density


def flow_rate(D, c, nu):
    return D / (beta * delta) * np.log1p(beta * c / nu)


def flow_rate_by_integration(D, c_bulk, nu):
    def mismatch(R):
        run = solve_ivp(lambda z, c: (nu * R + beta * R * c) / D,
                        (0, delta), [0.0], rtol=1e-10, atol=1e-7)
        return run.y[0, -1] / c_bulk - 1
    W = D * c_bulk / (nu * delta)
    return brentq(mismatch, 0.5 * W, 1.01 * W, xtol=1e-13)


for D, c, nu in ((D_F, x_peak * C_F, nu_F),
                 (D_O, (1 - x_peak) * C_O, nu_O)):
    assert abs(flow_rate_by_integration(D, c, nu)
               / flow_rate(D, c, nu) - 1) < 1e-7

x_flow = brentq(lambda x: flow_rate(D_F, x * C_F, nu_F)
                - flow_rate(D_O, (1 - x) * C_O, nu_O), 0.01, 0.99)
R_flow = flow_rate(D_F, x_flow * C_F, nu_F)
flow_max = minimize_scalar(
    lambda x: -min(flow_rate(D_F, x * C_F, nu_F),
                   flow_rate(D_O, (1 - x) * C_O, nu_O)),
    bounds=(0.01, 0.99), method="bounded", options={"xatol": 1e-9})
assert abs(flow_max.x - x_flow) < 1e-6
assert R_flow < R_peak

# Unweighted flux crossing, and reduction to NO2 instead of NO
x_unweighted = D_O * C_O / (D_F * C_F + D_O * C_O)
assert tent(x_unweighted) < 0.9 * R_peak
b_no2 = m_O * C_O / nu_O_no2
x_no2 = b_no2 / (a + b_no2)
R_no2 = a * b_no2 / (a + b_no2)
no2_max = minimize_scalar(
    lambda x: -min(m_F * C_F * x / nu_F_no2,
                   m_O * C_O * (1 - x) / nu_O_no2),
    bounds=(0.01, 0.99), method="bounded", options={"xatol": 1e-9})
assert abs(no2_max.x - x_no2) < 1e-6

print(f"HF per Si: {nu_F_exact}; HNO3 per Si (NO product): {nu_O_exact}")
print(f"HF stock: {C_F/1e3:.1f} mol/L; HNO3 stock: {C_O/1e3:.1f} mol/L")
print(f"D of HF: {D_F*1e9:.1f}; D of HNO3: {D_O*1e9:.1f} (1e-9 m^2/s)")
print(f"film thickness: {delta*1e6:.1f} um")
print(f"liquid density: {density:.0f} kg/m^3")
print(f"molar mass of Si: {mass_si*1e3:.3f} g/mol")
print(f"molar volume of Si: {V_si*1e6:.4f} cm^3/mol")
print(f"a: {a:.4f} mol/(m^2 s); b: {b:.4f} mol/(m^2 s)")
print(f"peak HF-stock fraction: {x_peak:.4f}")
print(f"peak dissolution flux: {R_peak:.4f} mol/(m^2 s)")
print(f"peak etch velocity: {R_peak*to_um_min:.1f} um/min")
print(f"same peak velocity converted: {R_peak*V_si*1e6:.3f} um/s")
print(f"bulk HF at peak: {x_peak*C_F/1e3:.3f} mol/L")
print(f"bulk HNO3 at peak: {(1-x_peak)*C_O/1e3:.3f} mol/L")
print("x, velocity (um/min), surface HF and HNO3 (mol/L), fast limit:")
for x in (0.2, 0.4, 0.6, x_peak, 0.8, 0.9):
    W_F, W_O = weighted_fluxes(x)
    R = min(W_F, W_O)
    left_F = abs(nu_F * (W_F - R) / m_F / 1e3)
    left_O = abs(nu_O * (W_O - R) / m_O / 1e3)
    print(f"  {x:.4f}  {R*to_um_min:.1f}  {left_F:.3f}  {left_O:.3f}")
print(f"crossing of unweighted fluxes: x = {x_unweighted:.4f}")
print(f"rate there / peak rate: {tent(x_unweighted)/R_peak:.4f}")
print(f"NO2 product: HNO3 per Si = {nu_O_no2:.0f}, peak x = {x_no2:.4f}")
print(f"NO2 product: peak velocity = {R_no2*to_um_min:.1f} um/min")
print("finite kinetics: Lambda, peak x, peak rate / fast-limit peak:")
for Lambda, x, ratio in rounded_peaks:
    print(f"  {Lambda:.2g}  {x:.4f}  {ratio:.4f}")
print(f"with outward flow: peak x = {x_flow:.4f}")
print(f"with outward flow: velocity = {R_flow*to_um_min:.1f} um/min")
print(f"outward flow lowers peak by {100*(1-R_flow/R_peak):.2f} percent")
print(f"film relaxation scale delta^2/D_HF: {delta**2/D_F:.3f} s")
print(f"largest relative film-test error: {largest_film_error:.1e}")
print("finished without a failed check")
```

It prints:

```
HF per Si: 6; HNO3 per Si (NO product): 4/3
HF stock: 30.0 mol/L; HNO3 stock: 15.0 mol/L
D of HF: 2.0; D of HNO3: 1.6 (1e-9 m^2/s)
film thickness: 20.0 um
liquid density: 1200 kg/m^3
molar mass of Si: 28.085 g/mol
molar volume of Si: 12.0588 cm^3/mol
a: 0.5000 mol/(m^2 s); b: 0.9000 mol/(m^2 s)
peak HF-stock fraction: 0.6429
peak dissolution flux: 0.3214 mol/(m^2 s)
peak etch velocity: 232.6 um/min
same peak velocity converted: 3.876 um/s
bulk HF at peak: 19.286 mol/L
bulk HNO3 at peak: 5.357 mol/L
x, velocity (um/min), surface HF and HNO3 (mol/L), fast limit:
  0.2000  72.4  0.000  10.333
  0.4000  144.7  0.000  5.667
  0.6000  217.1  0.000  1.000
  0.6429  232.6  0.000  0.000
  0.8000  130.2  13.200  0.000
  0.9000  65.1  21.600  0.000
crossing of unweighted fluxes: x = 0.2857
rate there / peak rate: 0.4444
NO2 product: HNO3 per Si = 4, peak x = 0.3750
NO2 product: peak velocity = 135.7 um/min
finite kinetics: Lambda, peak x, peak rate / fast-limit peak:
  0.01  0.5014  0.0098
  1  0.5546  0.3820
  1e+02  0.6293  0.9049
  1e+04  0.6414  0.9900
  1e+08  0.6428  0.9999
with outward flow: peak x = 0.6408
with outward flow: velocity = 223.5 um/min
outward flow lowers peak by 3.89 percent
film relaxation scale delta^2/D_HF: 0.200 s
largest relative film-test error: 6.0e-10
finished without a failed check
```
